# Optical dipoles with nonlocal pseudopotentials: the commutator correction

## 1. One projector and two states

Take one electron in a spherical local potential plus a single nonlocal term that acts only on s waves. In atomic units ($\hbar=m=1$, electron charge $-1$),

$$H=L+h\,|\beta\rangle\langle\beta|,\qquad L=\tfrac12p^2+V_{\rm loc}(r), \tag{1}$$

where $\beta(r)$ is a short-ranged spherical function and $h$ is real. Let $|i\rangle$ be a bound s state and $|f\rangle$ a bound p$_z$ state, with energies $E_i\neq E_f$. The angular integral makes $\langle\beta|f\rangle=0$, so the p state does not feel the projector, while the s state does:

$$L|f\rangle=E_f|f\rangle,\qquad L|i\rangle=E_i|i\rangle-h|\beta\rangle\langle\beta|i\rangle. \tag{2}$$

Since $V_{\rm loc}$ commutes with $z$, and $\partial_z^2(z\psi)=z\,\partial_z^2\psi+2\partial_z\psi$,

$$[L,z]=[\tfrac12p^2,z]=-\partial_z=-ip_z. \tag{3}$$

Take the matrix element of (3), letting $L$ act to the left in $Lz$ and to the right in $zL$, with the help of (2):

$$-\langle f|\partial_z|i\rangle=(E_f-E_i)\langle f|z|i\rangle+h\langle f|z|\beta\rangle\langle\beta|i\rangle. \tag{4}$$

The dipole inferred from momentum alone is therefore

$$z^{(p)}_{fi}\equiv\frac{-\langle f|\partial_z|i\rangle}{E_f-E_i}=\langle f|z|i\rangle+\frac{h\langle f|z|\beta\rangle\langle\beta|i\rangle}{E_f-E_i}. \tag{5}$$

The last term is an error of the momentum form. Better orbitals do not remove it, because (5) was derived for exact eigenstates. It disappears if $h=0$, or if one of the two overlaps happens to vanish.

## 2. The general identity

Now let $H=\tfrac12p^2+V_{\rm loc}(\mathbf r)+V_{\rm NL}$ with any Hermitian $V_{\rm NL}$. For bound eigenstates of this same $H$, $\langle f|[H,\mathbf r]|i\rangle=(E_f-E_i)\langle f|\mathbf r|i\rangle$. The kinetic part of the commutator is (3) for each component, and the local part is zero. Hence

$$(E_f-E_i)\langle f|\mathbf r|i\rangle=-i\langle f|\mathbf p|i\rangle+\langle f|[V_{\rm NL},\mathbf r]|i\rangle. \tag{6}$$

The Heisenberg velocity is $\mathbf v=i[H,\mathbf r]$, so

$$\mathbf v=\mathbf p+i[V_{\rm NL},\mathbf r],\qquad \langle f|\mathbf r|i\rangle=\frac{-i\langle f|\mathbf v|i\rangle}{E_f-E_i}. \tag{7}$$

With units restored, $\mathbf v=\mathbf p/m+(i/\hbar)[V_{\rm NL},\mathbf r]$.

In position space the commutator has the kernel

$$\langle\mathbf r|[V_{\rm NL},\mathbf r]|\mathbf r'\rangle=V_{\rm NL}(\mathbf r,\mathbf r')\,(\mathbf r'-\mathbf r). \tag{8}$$

It contains only a difference of positions, so it does not depend on the origin, and it is confined to the region where $V_{\rm NL}$ acts. A local potential has a kernel proportional to $\delta(\mathbf r-\mathbf r')$, for which (8) vanishes. Physically, a nonlocal potential transfers amplitude from $\mathbf r'$ to $\mathbf r$. This transfer moves charge, and $\mathbf p$ does not count it.

For the separable form $V_{\rm NL}=\sum_{ij}|\beta_i\rangle h_{ij}\langle\beta_j|$, inserting the operator on each side of $z$ gives

$$\langle f|[V_{\rm NL},z]|i\rangle=\sum_{jl}h_{jl}\big(\langle f|\beta_j\rangle\langle\beta_l|z|i\rangle-\langle f|z|\beta_j\rangle\langle\beta_l|i\rangle\big). \tag{9}$$

For one s projector the first term is zero, and (6) returns (4).

**What controls the size.** A spherical pseudopotential acts on each angular momentum $l$ with its own radial operator $V_l$. If $i$ is an s state, $z|i\rangle$ is a pure p function, so

$$\langle f|[V_{\rm NL},z]|i\rangle=\langle f|V_1z-zV_0|i\rangle. \tag{10}$$

If both channels are multiplied by the same function, $V_1=V_0=u(r)$, the two terms cancel: the potential is then local as far as these states can tell. When each channel only multiplies by a function of $r$, the correction thus measures how differently the pseudopotential treats the two angular momenta that the dipole operator connects. Separable projectors are also nonlocal in $r$ itself. They do not commute with $r$, so with them the correction in general remains even if $V_1=V_0$.

## 3. An ion: comparison with an all-electron calculation

The ion Si$^{2+}$ has a filled 3s shell and an empty 3p shell. Both calculations below use the local-density approximation (LDA) and Gaussian s and p functions. One treats all electrons. The other replaces the core by the GTH-PADE pseudopotential, which has two s projectors and one p projector. The transition is between Kohn–Sham orbitals, so the gaps are orbital gaps and not measured excitation energies.

In the all-electron case the LDA potential is local, and (6) predicts that momentum suffices. Both forms give 0.06226 nm. In the pseudopotential case the momentum form gives 0.06644 nm and the commutator, evaluated from (9) and divided by the gap, gives $-0.00344$ nm:

$$0.06644-0.00344=0.06300\ \text{nm}. \tag{11}$$

The length form, calculated separately, is 0.06300 nm. Momentum alone is too large by 5.5% of this value. With the orbital signs chosen to make the dipole positive, the negative sign means that $\langle f|zV_0|i\rangle$ in (10) is greater than $\langle f|V_1z|i\rangle$.

The corrected pseudo dipole still differs from the all-electron one, by 1.2%. Equation (6) makes two forms agree for one Hamiltonian; it does not turn pseudo-orbitals into all-electron orbitals. The 1.2% contains the altered orbital shape near the nucleus and every other difference between the two Hamiltonians, whose orbital gaps are 7.977 and 7.936 eV.

## 4. Why light couples to the full velocity

The same correction follows from gauge invariance. In a uniform field $\mathbf E(t)$ the length-gauge Hamiltonian is $H+\mathbf E\cdot\mathbf r$. Define $\mathbf A(t)$ by $\mathbf E=-\dot{\mathbf A}$ and set $\psi'=e^{-i\mathbf A\cdot\mathbf r}\psi$. Differentiating the phase in $i\partial_t\psi'$ adds $\dot{\mathbf A}\cdot\mathbf r=-\mathbf E\cdot\mathbf r$, which cancels the field term, leaving

$$H'=e^{-i\mathbf A\cdot\mathbf r}He^{i\mathbf A\cdot\mathbf r}=\tfrac12(\mathbf p+\mathbf A)^2+V_{\rm loc}+e^{-i\mathbf A\cdot\mathbf r}V_{\rm NL}e^{i\mathbf A\cdot\mathbf r}. \tag{12}$$

To first order the last term is $V_{\rm NL}-i[\mathbf A\cdot\mathbf r,V_{\rm NL}]=V_{\rm NL}+i\mathbf A\cdot[V_{\rm NL},\mathbf r]$. The linear coupling is therefore

$$H'-H=\mathbf A\cdot\big(\mathbf p+i[V_{\rm NL},\mathbf r]\big)+O(A^2)=\mathbf A\cdot\mathbf v+O(A^2). \tag{13}$$

Replacing $\mathbf p$ by $\mathbf p+\mathbf A$ in the kinetic energy alone leaves out the field dependence of $V_{\rm NL}$, and the result then depends on the gauge.

## 5. Crystals

In a periodic crystal the matrix elements of $\mathbf r$ between Bloch states are not ordinary integrals. Write $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$, where $u_{n\mathbf k}$ has the lattice period and is normalized over one cell, and define

$$H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r},\qquad H_{\mathbf k}u_{n\mathbf k}=E_{n\mathbf k}u_{n\mathbf k}. \tag{14}$$

Differentiating the two exponentials gives

$$\mathbf D\equiv\partial_{\mathbf k}H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}\,i(H\mathbf r-\mathbf rH)\,e^{i\mathbf k\cdot\mathbf r}=e^{-i\mathbf k\cdot\mathbf r}\,\mathbf v\,e^{i\mathbf k\cdot\mathbf r}. \tag{15}$$

The $\mathbf k$-derivative of the nonlocal potential is thus the commutator term of (7).

Next differentiate the eigenvalue equation for a valence band $v$,

$$\mathbf D\,u_v+H_{\mathbf k}\,\partial_{\mathbf k}u_v=(\partial_{\mathbf k}E_v)u_v+E_v\,\partial_{\mathbf k}u_v, \tag{16}$$

and project on a conduction band $c$ with $E_c\neq E_v$. The term with $\partial_{\mathbf k}E_v$ drops out by orthogonality, so $\mathbf D_{cv}+E_c\langle u_c|\partial_{\mathbf k}u_v\rangle=E_v\langle u_c|\partial_{\mathbf k}u_v\rangle$, and

$$\boldsymbol\xi_{cv}\equiv i\langle u_c|\partial_{\mathbf k}u_v\rangle=\frac{i\,\mathbf D_{cv}}{E_v-E_c}=\frac{-i\,\mathbf D_{cv}}{E_c-E_v}. \tag{17}$$

This has the form of (7), with $\boldsymbol\xi$ in the place of $\mathbf r$: it is the length form for interband transitions. Projecting (16) on a non-degenerate $u_v$ itself gives the group velocity, $\partial_{\mathbf k}E_v=\mathbf D_{vv}$. Without the commutator, even the slopes of the bands come out wrong.

In plane waves $\mathbf G$, with $\mathbf K=\mathbf k+\mathbf G$ and $\mathbf K'=\mathbf k+\mathbf G'$, a cell of volume $\Omega$ and atoms at $\boldsymbol\tau_a$,

$$V^{\rm NL}_{\mathbf G\mathbf G'}(\mathbf k)=\frac1\Omega\sum_ae^{-i(\mathbf G-\mathbf G')\cdot\boldsymbol\tau_a}\sum_{jl}F_j(\mathbf K)h_{jl}F_l(\mathbf K'). \tag{18}$$

The $F_j$ are the Fourier-transformed projectors, taken real: the phases $(-i)^l$ and $i^l$ from the two sides cancel. The atomic phases do not depend on $\mathbf k$, so the product rule gives

$$\mathbf D_{\mathbf G\mathbf G'}=\mathbf K\,\delta_{\mathbf G\mathbf G'}+\frac1\Omega\sum_ae^{-i(\mathbf G-\mathbf G')\cdot\boldsymbol\tau_a}\sum_{jl}h_{jl}\big[(\partial_{\mathbf K}F_j)F_l+F_j(\partial_{\mathbf K'}F_l)\big]. \tag{19}$$

GTH projectors are polynomials times Gaussians, and the derivatives are elementary. For the first s projector, $F=Ce^{-K^2R^2/2}$ gives $\partial_{\mathbf K}F=-R^2\mathbf KF$. For a p projector, $F_m=CK_me^{-K^2R^2/2}$ gives $\partial_aF_m=C(\delta_{am}-R^2K_aK_m)e^{-K^2R^2/2}$.

If the set of $\mathbf G$ is held fixed while $\mathbf k$ varies, $H_{\mathbf k}$ is a finite matrix and (16)–(17) hold for it as they stand. A low cutoff then spoils the bands but not the agreement between the two forms. Two things do break the agreement: orbitals that are not eigenstates of the $H$ used in the commutator, and band degeneracy. If a valence and a conduction band touch, (17) has a vanishing denominator. If valence bands are degenerate only with each other, (17) stays finite, but the derivative on its left side exists only for orbitals chosen to vary smoothly with $\mathbf k$.

## 6. From dipoles to the dielectric constant

Consider a doubly occupied orbital $v$ in a static field $E$ along $z$, with the rest of the potential frozen. The perturbation is $Ez$, and the first-order amplitude of an empty state $c$ is $-Ez_{cv}/(E_c-E_v)$. This changes $\langle z\rangle$ by $-2E\sum_c|z_{cv}|^2/(E_c-E_v)$. The dipole moment of two electrons of charge $-1$ is $-2\langle z\rangle$, so

$$\alpha=4\sum_c\frac{|z_{cv}|^2}{E_c-E_v}. \tag{20}$$

For the pseudopotential Si$^{2+}$ ion this sum is 19.494 bohr$^3$; diagonalizing with fields of $\pm10^{-3}$ atomic units gives the same value to these digits.

In a crystal with filled bands $v$ and empty bands $c$, replace $z_{cv}$ by $\xi_{cv}$ and average over $\mathbf k$ with weights $w_{\mathbf k}$ that add to one. The polarization is $E\alpha/\Omega$, and $\varepsilon=1+4\pi\alpha/\Omega$. With (17),

$$\varepsilon=1+\frac{16\pi}\Omega\sum_{\mathbf k}w_{\mathbf k}\sum_{cv}\frac{|D_{cv}|^2}{(E_c-E_v)^3}. \tag{21}$$

Here $|D_{cv}|^2$ is the mean over the three directions, which suits a cubic crystal. Equation (21) treats the electrons as independent and neglects local fields, the response of the induced charge on the scale of the cell.

**A second nonlocal operator.** The LDA gaps of silicon are too small, as Section 7 shows, and a simple remedy is to raise all empty bands by a constant $\Delta$. This adds $\Delta P_c$ to $H$, where $P_c$ projects on the empty bands. The eigenfunctions do not change, so neither does $\boldsymbol\xi_{cv}$. But $P_c$ does not commute with $\mathbf r$, and by (17) the velocity element must grow by the factor $(E_c-E_v+\Delta)/(E_c-E_v)$. The summand of (21) becomes

$$\frac{|D_{cv}|^2}{(E_c-E_v)^2\,(E_c-E_v+\Delta)}, \tag{22}$$

with $D$ and $E$ from the uncorrected bands. Only one of the three energy factors is shifted. Shifting all three with the old $D$ would omit the commutator of $\Delta P_c$ and make $\varepsilon-1$ too small.

## 7. Silicon

The crystal has the tabulated lattice parameter 0.5431 nm, the GTH-PADE pseudopotential, a self-consistent LDA density and a cutoff of 272 eV (411 plane waves). The density comes from a $2\times2\times2$ mesh and the sums over bands include the lowest 60. All $\mathbf k$ meshes are shifted by half a step along each reciprocal-lattice vector, so they do not contain $\Gamma$.

At the general point $\mathbf k=(0.31,0.17,0.05)\,2\pi/a$, the left side of (17) was found by finite differences of the Bloch functions along $z$, for four valence and four conduction bands. The largest deviation of the momentum form is 9.8% of the largest element. With the commutator it falls to $3\times10^{-5}$% on the same scale. The largest error in the band slopes falls from 0.015 to $3\times10^{-7}$ atomic units.

At $\Gamma$ the top valence states and the lowest conduction states are both triplets. They transform like $(yz,zx,xy)$ and $(x,y,z)$, so that, for example, $D_x$ connects $xy$ with $y$ and $zx$ with $z$. Over the three directions there are six nonzero elements of equal size $P$, and $P^2=\frac16\sum|D_{cv}|^2$ whichever orbitals are chosen within the triplets. The direct gap is $2.539/27.211=0.0933$ hartree. With and without the commutator,

$$\frac{0.4673}{0.0933}=5.01\ \text{bohr}=0.265\ \text{nm},\qquad \frac{0.5203}{0.0933}=5.58\ \text{bohr}=0.295\ \text{nm}. \tag{23}$$

Momentum alone overestimates the dipole by 11%, and the absorption strength, which goes as its square, by $1.1134^2-1=24\%$. Raising the cutoff to 354 eV in the same potential changes the corrected element by $-0.4$% and the gap by 5 meV, far too little to account for the difference. If the density is also recomputed, at a cutoff of 381 eV, the overestimate of the dipole rises slightly, from 11.3% to 11.8%, and at 544 eV it reaches 12.1%, or 26% in the absorption strength. The figures 11% and 24% are thus low by about one and two points.

For the dielectric constant on a $6\times6\times6$ mesh, (21) gives 14.1 with the commutator and 16.3 without it. The error relative to the corrected $\varepsilon-1$ is $15.34/13.10-1=17\%$. On a $4\times4\times4$ mesh the values are 15.1 and 17.4, about one unit higher, while the relative error is again 17%. Going on to an $8\times8\times8$ mesh lowers the $6\times6\times6$ values by only about 0.1. A cutoff of 381 eV raises $\varepsilon$ by about 1%, as tested on a coarse $2\times2\times2$ mesh. Taking the density from a $4\times4\times4$ mesh instead lowers the $6\times6\times6$ values by about 0.1.

**Beside real silicon.** The measured static electronic dielectric constant is roughly 12, the indirect gap roughly 1.1 eV and the direct gap at $\Gamma$ roughly 3.4 eV. The model gives 0.50 eV and 2.54 eV for the gaps, both too small; a denser mesh for the density or a higher cutoff moves them by up to about 0.02 eV. A rigid shift of 0.6 eV, chosen to repair the indirect gap, lowers $\varepsilon$ through (22) from 14.1 to 12.3, but leaves the direct gap at 3.1 eV. Local fields, treated in the random-phase approximation on the $4\times4\times4$ mesh without the shift, lower $\varepsilon$ from 15.1 to 13.6 when 50 reciprocal-lattice vectors and 60 bands are kept, and to 13.5 with all those of the plane-wave basis. Either way the reduction is about 10%. Electron–hole attraction, spin–orbit coupling and lattice vibrations are left out and not sized here. The closeness of 12.3 to the measured value is thus no proof of accuracy, since that number omits local fields. In this calculation the missing commutator is an error of the same order as the gap and local-field effects. Unlike them it is no limit of the physical model, and (19) removes it at fixed Hamiltonian.

## Table of computed values

```
--- ion Si2+, 3s -> 3p, LDA ---
all-electron orbital gap: 7.936 eV
all-electron dipole, length form: 0.06226 nm
all-electron dipole, momentum only: 0.06226 nm
pseudo orbital gap: 7.977 eV
pseudo dipole, length form: 0.06300 nm
pseudo dipole, momentum only: 0.06644 nm
pseudo dipole, commutator part: -0.00344 nm
pseudo dipole, momentum + commutator: 0.06300 nm
momentum-only error in dipole: 5.45 %
pseudo vs all-electron length dipole: 1.20 %
frozen polarizability, sum over states: 19.4943 bohr^3
frozen polarizability, finite field: 19.4937 bohr^3
--- silicon crystal, LDA, GTH-PADE ---
lattice parameter: 0.54310 nm
plane-wave cutoff: 272.1 eV
plane waves: 411  self-consistency cycles: 20
general k, error of momentum only (of largest element): 9.838 %
general k, error with commutator (same scale): 3.2e-05 %
largest band-slope error, momentum only: 0.01549 a.u.
largest band-slope error, with commutator: 2.8e-07 a.u.
indirect gap (lowest of three valley points): 0.501 eV
direct gap at Gamma: 2.539 eV
Gamma momentum element, momentum only: 0.5203 hbar/bohr
Gamma element, with commutator: 0.4673 hbar/bohr
Gamma dipole length, momentum only: 0.2951 nm
Gamma dipole length, with commutator: 0.2651 nm
momentum-only error in Gamma dipole: 11.34 %
momentum-only error in Gamma absorption strength: 23.96 %
dielectric constant, 4x4x4 mesh (10 k): momentum only 17.432, with commutator 15.060
dielectric constant, 6x6x6 mesh (28 k): momentum only 16.342, with commutator 14.100
momentum-only error in (eps - 1), 6x6x6: 17.11 %
--- size of neglected effects ---
larger cutoff: 353.7 eV
change of direct gap at larger cutoff: 4.6 meV
change of Gamma element at larger cutoff: -0.360 %
rough gap correction applied: 0.60 eV
dielectric constant with gap correction, 6x6x6: 12.312
dielectric constant without local fields, 4x4x4: 15.060
dielectric constant with local fields, 4x4x4: 13.627
local-field change: -9.52 %
```
